# Band Edges of Scarf's Crystal and the Matching Behind Them: verification in Python

```python
"""Scarf's crystal: H = -d2/dx2 - (1/4 - s^2)/sin^2(x), 0 < s < 1/2, period pi.

Result under test: if psi = A|x|^(1/2-s) + B|x|^(1/2+s) on each side of a
singularity and A(right) = A(left), B(right) = -B(left), the bands are
[(n+1/2-s)^2, (n+1/2+s)^2], with cos(theta) = cos(pi sqrt(E))/sin(pi s).
E: energy in units hbar^2 pi^2/(2 m a^2), a: lattice constant,
theta: Bloch phase per cell.  u1, u2: solutions starting as x^(1/2-s) and
x^(1/2+s).  Reflection about pi/2 (y = pi - x):
u1(x) = a u1(y) + b u2(y),  u2(x) = c u1(y) - a u2(y).
"""
import cmath
import numpy as np
import mpmath as mp
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import gamma, rgamma, kv, kvp

MID = np.pi / 2


def reflection_coefficients(energy, s):
    """a, b, c by direct integration from a short series start to pi/2."""
    strength = 0.25 - s * s
    x0 = 0.005
    start = []
    for p in (0.5 - s, 0.5 + s):
        c2 = -(energy + strength / 3) / (4 * p + 2)
        start += [x0**p * (1 + c2 * x0**2),
                  x0**(p - 1) * (p + (p + 2) * c2 * x0**2)]

    def rhs(x, y):
        q = -(energy + strength / np.sin(x)**2)
        return [y[1], q * y[0], y[3], q * y[2]]

    sol = solve_ivp(rhs, (x0, MID), start, method="DOP853",
                    rtol=1e-10, atol=1e-13)
    assert sol.success
    u1, d1, u2, d2 = sol.y[:, -1]
    w = u1 * d2 - d1 * u2
    assert abs(w - 2 * s) < 1e-5
    return (u1 * d2 + d1 * u2) / w, -2 * u1 * d1 / w, 2 * u2 * d2 / w


def dispersion(energy, s):
    return (cmath.cos(np.pi * cmath.sqrt(energy)) / np.sin(np.pi * s)).real


# Connection coefficients: integration against Gamma-function formulas
worst = 0.0
for s_test in (0.1, 0.3, 0.45):
    for energy in (-1.0, 0.3, 2.2, 6.1):
        a, b, c = reflection_coefficients(energy, s_test)
        errors = [a - dispersion(energy, s_test), a * a + b * c - 1]
        if energy > 0:
            lam = np.sqrt(energy)
            for value, t in ((c, s_test), (b, -s_test)):
                formula = (4**t * gamma(1 + t) * gamma(t)
                           * rgamma(0.5 + t + lam) * rgamma(0.5 + t - lam))
                errors.append(value - formula)
        worst = max(worst, max(abs(e) for e in errors))
assert worst < 2e-5, worst

# All band edges in an energy window, found without the formula
s = 0.3
strength = 0.25 - s * s
E_LOW, E_HIGH = -3.0, 9.0


def edge_function(energy):
    return reflection_coefficients(energy, s)[0]**2 - 1


grid = np.linspace(E_LOW, E_HIGH, 122)
values = [edge_function(e) for e in grid]
edges = [brentq(edge_function, grid[i], grid[i + 1], xtol=1e-9)
         for i in range(len(grid) - 1) if values[i] * values[i + 1] < 0]
predicted = [(n + 0.5 + sign * s)**2 for n in range(3) for sign in (-1, 1)]
assert len(edges) == len(predicted)
assert np.allclose(edges, predicted, atol=2e-5)
assert values[0] > 0

# Edge functions: residual of the Schroedinger equation
mp.mp.dps = 30
residual = 0.0
for mu in (mp.mpf(1) / 5, mp.mpf(4) / 5):
    for n in range(4):
        def psi(x):
            return mp.sin(x)**mu * mp.gegenbauer(n, mu, mp.cos(x))
        for x in (mp.mpf("0.4"), mp.mpf("1.3"), mp.mpf("2.5")):
            potential = mu * (mu - 1) / mp.sin(x)**2
            r = -mp.diff(psi, x, 2) + (potential - (n + mu)**2) * psi(x)
            residual = max(residual, abs(float(r)))
assert residual < 1e-8

# Another matching: B(right) = -B(left) + g A
g = 0.5


def modified_cosine(energy):
    a, _, c = reflection_coefficients(energy, s)
    return a + g * c / 2


g_lower = brentq(lambda e: modified_cosine(e) - 1, 0.0, 0.63)
g_upper = brentq(lambda e: modified_cosine(e) + 1, 0.3, 1.2)
assert g_lower > predicted[0] + 0.01
assert abs(g_upper - predicted[1]) < 2e-5

# Finite cores |x| < eps: ordinary regular crystals with continuous psi, psi'
y_core = brentq(lambda y: y * np.tanh(y) - (0.5 - s), 1e-6, 2.0)


def midpoint_slope(energy, eps, parity, tuned):
    """psi'(pi/2) for a state even or odd about the core centre."""
    if tuned:
        k = np.sqrt(y_core**2 / eps**2 - energy)
        t = np.tanh(k * eps)
        slope = k * t if parity == "even" else k / t
    else:
        k = np.sqrt(strength / np.sin(eps)**2 + energy)
        t = np.tan(k * eps)
        slope = -k * t if parity == "even" else k / t

    def rhs(x, y):
        return [y[1], -(energy + strength / np.sin(x)**2) * y[0]]

    sol = solve_ivp(rhs, (eps, MID), [1.0, slope], method="DOP853",
                    rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[1, -1]


def core_edge(eps, parity, tuned, low, high):
    return brentq(lambda e: midpoint_slope(e, eps, parity, tuned),
                  low, high, xtol=1e-10)


core_sizes = (1e-3, 1e-4, 1e-5)
tuned_edges = [(core_edge(e, "even", True, -0.5, 0.5),
                core_edge(e, "odd", True, 0.2, 1.5)) for e in core_sizes]
flat_edges = [sorted((core_edge(e, "even", False, 0.2, 1.5),
                      core_edge(e, "odd", False, 0.2, 1.5)))
              for e in core_sizes]
flat_widths = [hi - lo for lo, hi in flat_edges]
scaling = (core_sizes[-1] / core_sizes[0])**(2 * s)
assert np.allclose(tuned_edges[-1], predicted[:2], atol=2e-3)
tuned_ratio = ((tuned_edges[-1][1] - predicted[1])
               / (tuned_edges[0][1] - predicted[1]))
flat_ratio = flat_widths[-1] / flat_widths[0]
assert abs(tuned_ratio / scaling - 1) < 0.1
assert abs(flat_ratio / scaling - 1) < 0.1
assert np.allclose(flat_edges[-1], predicted[1], atol=5e-3)

# The diving level of the flattened core, E = -w/eps^2


def deep_w(eps):
    return brentq(lambda w: midpoint_slope(-w / eps**2, eps, "even", False),
                  0.001, 0.159, xtol=1e-12)


def isolated_condition(w):
    z, q = np.sqrt(w), np.sqrt(strength - w)
    return 0.5 + z * kvp(s, z) / kv(s, z) + q * np.tan(q)


w_isolated = brentq(isolated_condition, 1e-6, 0.159)
w_crystal = [deep_w(e) for e in (0.02, 0.01)]
assert np.allclose(w_crystal, w_isolated, rtol=5e-3)

print("All energies in units of hbar^2 pi^2/(2 m a^2); x dimensionless")
print(f"s = {s:.2f}, strength 1/4 - s^2 = {strength:.4f}")
print(f"largest error of a, b, c over three s values = {worst:.1e}")
print(f"edge scan window: E = {E_LOW:.1f} to {E_HIGH:.1f}, "
      f"edges found = {len(edges)}")
for n in range(3):
    lo, hi = edges[2 * n:2 * n + 2]
    print(f"band {n}: integrated {lo:.5f} to {hi:.5f}; formula "
          f"{predicted[2*n]:.4f} to {predicted[2*n+1]:.4f}; "
          f"width {hi-lo:.4f}")
for n in range(2):
    print(f"gap above band {n} = {edges[2*n+2]-edges[2*n+1]:.4f}")
for energy in (-1.0, 0.0, 0.25, 0.5, 1.0):
    a = reflection_coefficients(energy, s)[0]
    print(f"E = {energy:.2f}: cos(theta) integrated {a:.5f}, "
          f"formula {dispersion(energy, s):.5f}")
print(f"largest residual of edge functions, n = 0 to 3: {residual:.1e}")
print(f"modified matching g = {g:.2f}: first band "
      f"{g_lower:.5f} to {g_upper:.5f}")
print(f"tuned barrier: y = {y_core:.5f}, height*eps^2 = {y_core**2:.5f}")
for eps, pair in zip(core_sizes, tuned_edges):
    print(f"tuned core eps = {eps:.0e}: first band "
          f"{pair[0]:.6f} to {pair[1]:.6f}")
for eps, pair, width in zip(core_sizes, flat_edges, flat_widths):
    print(f"flattened core eps = {eps:.0e}: band {pair[0]:.6f} to "
          f"{pair[1]:.6f}, width {width:.6f}")
print(f"eps 1e-3 to 1e-5: upper-edge error ratio (tuned) {tuned_ratio:.4f}")
print(f"  width ratio (flattened) {flat_ratio:.4f}, "
      f"eps^(2s) law {scaling:.4f}")
for eps, w in zip((0.02, 0.01), w_crystal):
    print(f"diving level, eps = {eps:.2f}: w = {w:.6f}, "
          f"E = {-w/eps**2:.3f}")
print(f"diving level, isolated singularity: w = {w_isolated:.6f}")
print("checks complete")
```

Printed output:

```
All energies in units of hbar^2 pi^2/(2 m a^2); x dimensionless
s = 0.30, strength 1/4 - s^2 = 0.1600
largest error of a, b, c over three s values = 2.1e-07
edge scan window: E = -3.0 to 9.0, edges found = 6
band 0: integrated 0.04000 to 0.64000; formula 0.0400 to 0.6400; width 0.6000
band 1: integrated 1.44000 to 3.24000; formula 1.4400 to 3.2400; width 1.8000
band 2: integrated 4.84000 to 7.84000; formula 4.8400 to 7.8400; width 3.0000
gap above band 0 = 0.8000
gap above band 1 = 1.6000
E = -1.00: cos(theta) integrated 14.32844, formula 14.32844
E = 0.00: cos(theta) integrated 1.23607, formula 1.23607
E = 0.25: cos(theta) integrated -0.00000, formula 0.00000
E = 0.50: cos(theta) integrated -0.74869, formula -0.74869
E = 1.00: cos(theta) integrated -1.23607, formula -1.23607
largest residual of edge functions, n = 0 to 3: 3.2e-30
modified matching g = 0.50: first band 0.14069 to 0.64000
tuned barrier: y = 0.46268, height*eps^2 = 0.21407
tuned core eps = 1e-03: first band 0.040002 to 0.643478
tuned core eps = 1e-04: first band 0.040000 to 0.640870
tuned core eps = 1e-05: first band 0.040000 to 0.640218
flattened core eps = 1e-03: band 0.642188 to 0.670612, width 0.028424
flattened core eps = 1e-04: band 0.640548 to 0.647428, width 0.006880
flattened core eps = 1e-05: band 0.640138 to 0.641850, width 0.001712
eps 1e-3 to 1e-5: upper-edge error ratio (tuned) 0.0628
  width ratio (flattened) 0.0602, eps^(2s) law 0.0631
diving level, eps = 0.02: w = 0.045625, E = -114.062
diving level, eps = 0.01: w = 0.045609, E = -456.086
diving level, isolated singularity: w = 0.045603
checks complete
```
